**Coercive field of a uniform Landau ferroelectric**

For the energy density G = αP²/2 + βP⁴/4 − EP with α < 0 < β, the metastable minimum merges with the unstable stationary point at E_c = 2|α|^(3/2)/(3√3 √β). Here P is the ferroelectric polarization, E the internal field, and P_r = √(|α|/β) the remanent polarization; the merger lies at P = −P_r/√3. The program asserts this field against the symbolic discriminant, a bisection on the number of stationary points, and the numerical maximum of the field along the metastable branch. It also asserts the trigonometric roots, the barrier law near E_c, switching in time between 0.99 and 1.01 E_c, and the formulas for a film in series with an interlayer. For P_r = 20 µC/cm² and a ferroelectric susceptibility of 20, the output gives E_c = 2.17 MV/cm. If the polarization stays uniform in the plane, which here takes very stiff domain walls, a charge-free 1 nm SiO2 interlayer lowers the switching voltage of a 10 nm film from 2.17 V to 0.215 V, but its field at zero voltage, 19.8 MV/cm, exceeds a rough breakdown value. In a one-dimensional gradient model at 0.70 E_c, a uniform film keeps its state while a film with a weak region reverses.

## Numerical verification

```python
# Result under test: the uniform Landau ferroelectric with energy density
#   G(P) = alpha P^2/2 + beta P^4/4 - E P,   alpha < 0 < beta,
# loses its metastable minimum by merger with the unstable stationary point at
#   E_c = 2 |alpha|^(3/2) / (3 sqrt(3) sqrt(beta)),   P = -P_r/sqrt(3),
# where P_r = sqrt(|alpha|/beta) is the remanent polarization.
# P: ferroelectric polarization (C/m^2), E: internal field (V/m),
# chi: ferroelectric susceptibility at remanence, eps_b: background permittivity.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0 as eps0, k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

MV_CM = 1e8      # V/m in one MV/cm
UC_CM2 = 1e-2    # C/m^2 in one uC/cm^2
NM = 1e-9

# Rough typical inputs for a hafnium zirconium oxide film
P_r = 20 * UC_CM2
chi = 20.0
eps_b = 10.0
t_f = 10 * NM
T_room = 300.0

alpha = -1 / (2 * eps0 * chi)
beta = -alpha / P_r**2


def coercive_formula(a, b):
    return 2 * abs(a)**1.5 / (3 * np.sqrt(3) * np.sqrt(b))


def energy(P, E):
    return alpha * P**2 / 2 + beta * P**4 / 4 - E * P


def stationary_points(E):
    """Real stationary points in rising order, from the companion matrix."""
    r = np.roots([beta, 0.0, alpha, -E])
    return np.sort(r[np.abs(r.imag) < 1e-7 * P_r].real)


def branch_maximum(function):
    """Turning point of a field or voltage on the branch -P_r < P < 0."""
    s = minimize_scalar(lambda x: -function(x * P_r), bounds=(-1, 0),
                        method="bounded", options={"xatol": 1e-10})
    return -s.fun, s.x * P_r


def barrier(E):
    P_meta, P_unst, _ = stationary_points(E)
    return energy(P_unst, E) - energy(P_meta, E)


E_c = coercive_formula(alpha, beta)
scale = abs(alpha) * P_r

# Symbolic: the field at which the discriminant of the cubic vanishes
a_s, b_s, E_s, P_s = sp.symbols("a b E P", positive=True)
disc = sp.discriminant(b_s * P_s**3 - a_s * P_s - E_s, P_s)
E_sym = sp.solve(disc, E_s)
assert len(E_sym) == 1
assert sp.simplify(E_sym[0]**2 - 4 * a_s**3 / (27 * b_s)) == 0

# Numerical: bisect the field at which three stationary points become one
low, high = 0.1 * scale, 1.0 * scale
assert len(stationary_points(low)) == 3 and len(stationary_points(high)) == 1
for _ in range(60):
    middle = (low + high) / 2
    if len(stationary_points(middle)) == 3:
        low = middle
    else:
        high = middle
E_merge = (low + high) / 2
assert abs(E_merge / E_c - 1) < 1e-8
E_turn, P_turn = branch_maximum(lambda P: alpha * P + beta * P**3)
assert abs(E_turn / E_c - 1) < 1e-9
assert abs(P_turn / (-P_r / np.sqrt(3)) - 1) < 1e-5

# Trigonometric roots and the character of each stationary point
for ratio in (0.1, 0.6, 0.95):
    phi = np.arccos(ratio) / 3
    angles = np.array([phi + 2*np.pi/3, phi - 2*np.pi/3, phi])
    predicted = 2 * P_r / np.sqrt(3) * np.cos(angles)
    found = stationary_points(ratio * E_c)
    assert np.allclose(predicted, found, rtol=0, atol=1e-9 * P_r)
    h = 1e-3 * P_r
    curv = [energy(p + h, ratio * E_c) + energy(p - h, ratio * E_c)
            - 2 * energy(p, ratio * E_c) for p in found]
    assert curv[0] > 0 and curv[1] < 0 and curv[2] > 0

# The merged point is an inflection, not a minimum
P_merge = -P_r / np.sqrt(3)
h = 0.01 * P_r
assert energy(P_merge + h, E_c) < energy(P_merge, E_c) < energy(P_merge - h, E_c)


# Relaxation in time at a held field; p = P/P_r, time in rho/|alpha|
def relaxed(ratio):
    drive = ratio * E_c / scale
    s = solve_ivp(lambda t, p: drive + p - p**3, (0, 400), [-1.0],
                  rtol=1e-8, atol=1e-10)
    assert s.success
    return s.y[0, -1]


p_below, p_above = relaxed(0.99), relaxed(1.01)
assert p_below < -1 / np.sqrt(3) and p_above > 1
P_landing = stationary_points(1.000001 * E_c)[-1]
assert abs(P_landing / (2 * P_r / np.sqrt(3)) - 1) < 1e-5

# Barrier at zero field and its three-halves law near the merger
assert abs(barrier(0.0) / (alpha**2 / (4 * beta)) - 1) < 1e-9
G3 = 2 * np.sqrt(3) * abs(alpha) / P_r
E_near = 0.999 * E_c
law = 4 / 3 * np.sqrt(2 / G3) * (E_c - E_near)**1.5
assert abs(barrier(E_near) / law - 1) < 2e-3

# Susceptibility at remanence by finite difference, and the other convention
dE = 1e-4 * scale
slope = (stationary_points(dE)[-1] - stationary_points(-dE)[-1]) / (2 * dE)
assert abs(slope / (eps0 * chi) - 1) < 1e-5
assert abs(E_turn / (P_r / (3 * np.sqrt(3) * eps0 * chi)) - 1) < 1e-9
a2, b2 = alpha / 2, beta / 4
E_other, _ = branch_maximum(lambda P: 2 * a2 * P + 4 * b2 * P**3)
assert abs(E_other / ((2 * abs(a2) / 3)**1.5 / np.sqrt(b2)) - 1) < 1e-9

# Thermal activation of a uniformly switching cell
attempt_rate, wait = 1e12, 1.0
needed = np.log(attempt_rate * wait) * k_B * T_room
cell_edge = 10 * NM
E_thermal = brentq(lambda E: barrier(E) * cell_edge**3 - needed,
                   0.01 * E_c, 0.9999 * E_c)
E_measured = 1.0 * MV_CM
edge_needed = (needed / barrier(E_measured))**(1 / 3)

# Warm operation: alpha proportional to T - T_curie, beta constant
T_curie, T_hot = 700.0, 358.0
alpha_hot = alpha * (T_curie - T_hot) / (T_curie - T_room)
E_hot, _ = branch_maximum(lambda P: alpha_hot * P + beta * P**3)
power_law = ((T_curie - T_hot) / (T_curie - T_room))**1.5
assert abs(E_hot / E_turn / power_law - 1) < 1e-8

# Sixth-order term gamma P^6/6 with P_r and chi held fixed
g6 = 0.1         # gamma P_r^4 eps0 chi
stiff = 1 / (eps0 * chi)
lin, cub = np.linalg.solve([[1, 1], [1, 3]], [-g6, 1 - 5 * g6])
E_six, _ = branch_maximum(lambda P: stiff * P_r * (
    lin * (P/P_r) + cub * (P/P_r)**3 + g6 * (P/P_r)**5))

# Series SiO2 interlayer without interface charge; P is taken as uniform in
# the plane, so splitting into domains is left out
t_i, eps_i = 1.0 * NM, 3.9


def layer_field(P):
    E_f = alpha * P + beta * P**3
    return (eps0 * eps_b * E_f + P) / (eps0 * eps_i)


def stack_voltage(P, t=t_i):
    return t_f * (alpha * P + beta * P**3) + t * layer_field(P)


V_stack, P_stack = branch_maximum(stack_voltage)
L_eff = t_f + eps_b * t_i / eps_i
alpha_eff = alpha + t_i / (eps0 * eps_i * L_eff)
assert alpha_eff < 0
assert abs(V_stack / (L_eff * coercive_formula(alpha_eff, beta)) - 1) < 1e-8
P_zero = brentq(stack_voltage, 0.1 * P_r, P_r)
F_layer = layer_field(P_zero)
tiny = 1e-5 * P_r
t_limit = brentq(lambda t: stack_voltage(tiny, t) / tiny, 0, 5 * NM,
                 xtol=1e-16)
assert abs(t_limit / (eps_i * t_f / (2 * chi - eps_b)) - 1) < 1e-5


# One-dimensional film with gradient energy; length in sqrt(k/|alpha|)
def chain(weak_strength, ratio=0.7, dx=0.5, dt=0.05, n=120, width=10.0):
    x = (np.arange(n) - n / 2) * dx
    strength = np.where(np.abs(x) <= width / 2, weak_strength, 1.0)
    p = -np.ones(n)
    drive = ratio * E_c / scale
    for _ in range(4000):
        bend = (np.roll(p, 1) + np.roll(p, -1) - 2 * p) / dx**2
        p = p + dt * (drive + strength * p - p**3 + bend)
    return p


p_uniform, p_weak = chain(1.0), chain(0.5)
assert np.all(p_uniform < -1 / np.sqrt(3))
assert np.all(p_weak > 0)

E_break_film, E_break_oxide = 4.0 * MV_CM, 10.0 * MV_CM   # rough values

print(f"input remanent polarization P_r = {P_r/UC_CM2:.1f} uC/cm2")
print(f"input susceptibility chi = {chi:.1f}, background eps_b = {eps_b:.1f}")
print(f"input film thickness = {t_f/NM:.1f} nm, temperature = {T_room:.0f} K")
print(f"alpha = {alpha:.4e} m/F")
print(f"beta = {beta:.4e} m^5/(F C^2)")
print(f"coercive field, formula = {E_c/MV_CM:.4f} MV/cm = {E_c:.4e} V/m")
print(f"coercive field, root-count bisection = {E_merge/MV_CM:.4f} MV/cm")
print(f"switching voltage of bare film = {E_c*t_f:.3f} V")
print(f"polarization at merger = {P_turn/UC_CM2:.3f} uC/cm2")
print(f"polarization after the jump = {P_landing/UC_CM2:.3f} uC/cm2")
print("E/E_c | P metastable, P unstable (uC/cm2) | chi metastable | "
      "barrier (MJ/m3)")
for ratio in (0.0, 0.5, 0.9, 0.99):
    pm, pu, _ = stationary_points(ratio * E_c)
    chi_m = 1 / (eps0 * (alpha + 3 * beta * pm**2))
    print(f"{ratio:.2f} | {pm/UC_CM2:.3f}, {abs(pu)/UC_CM2*np.sign(pu):.3f}"
          f" | {chi_m:.1f} | {barrier(ratio*E_c)/1e6:.4f}")
print(f"relaxed P/P_r at 0.99 E_c = {p_below:.4f}, at 1.01 E_c = {p_above:.4f}")
print(f"barrier at 0.999 E_c over three-halves law = {barrier(E_near)/law:.5f}")
print(f"rough film breakdown = {E_break_film/MV_CM:.1f} MV/cm, "
      f"E_c over it = {E_c/E_break_film:.3f}")
print(f"thermal: attempt rate = {attempt_rate:.0e} 1/s, wait = {wait:.0f} s, "
      f"barrier needed = {needed/q_e:.3f} eV")
print(f"zero-field barrier of {cell_edge/NM:.0f} nm cube = "
      f"{barrier(0.0)*cell_edge**3/q_e:.1f} eV")
print(f"thermally lowered field of that cube = {E_thermal/MV_CM:.4f} MV/cm "
      f"({100*(1-E_thermal/E_c):.2f} % below E_c)")
print(f"rough measured coercive field = {E_measured/MV_CM:.1f} MV/cm")
print(f"cube edge that would switch there = {edge_needed/NM:.2f} nm")
print(f"rough Curie temperature = {T_curie:.0f} K, hot use = {T_hot:.0f} K")
print(f"coercive field when hot = {E_hot/MV_CM:.4f} MV/cm "
      f"(ratio {E_hot/E_c:.4f})")
print(f"sixth-order strength gamma P_r^4 eps0 chi = {g6:.2f}")
print(f"coercive field with sixth-order term = {E_six/MV_CM:.4f} MV/cm "
      f"(ratio {E_six/E_c:.4f})")
print(f"interlayer: thickness = {t_i/NM:.1f} nm, permittivity = {eps_i:.1f}")
print(f"effective length L = {L_eff/NM:.3f} nm")
print(f"alpha_eff = {alpha_eff:.4e} m/F, ratio to alpha = {alpha_eff/alpha:.4f}")
print(f"switching voltage of stack = {V_stack:.4f} V")
print(f"stack polarization at zero voltage = {P_zero/UC_CM2:.3f} uC/cm2")
print(f"interlayer field at zero voltage = {F_layer/MV_CM:.2f} MV/cm")
print(f"rough SiO2 breakdown field = {E_break_oxide/MV_CM:.0f} MV/cm")
print(f"interlayer thickness ending hysteresis = {t_limit/NM:.3f} nm")
print("gradient model at 0.70 E_c: weak region has half |alpha|, "
      "width 10 sqrt(k/|alpha|)")
print(f"mean final P/P_r: uniform = {p_uniform.mean():.4f}, "
      f"with weak region = {p_weak.mean():.4f}")
print("no test failed")
```

It prints:

```
input remanent polarization P_r = 20.0 uC/cm2
input susceptibility chi = 20.0, background eps_b = 10.0
input film thickness = 10.0 nm, temperature = 300 K
alpha = -2.8235e+09 m/F
beta = 7.0588e+10 m^5/(F C^2)
coercive field, formula = 2.1735 MV/cm = 2.1735e+08 V/m
coercive field, root-count bisection = 2.1735 MV/cm
switching voltage of bare film = 2.174 V
polarization at merger = -11.547 uC/cm2
polarization after the jump = 23.094 uC/cm2
E/E_c | P metastable, P unstable (uC/cm2) | chi metastable | barrier (MJ/m3)
0.00 | -20.000, 0.000 | 20.0 | 28.2352
0.50 | -17.691, -4.010 | 29.7 | 9.8060
0.90 | -14.412, -8.421 | 71.7 | 0.8665
0.99 | -12.477, -10.591 | 238.6 | 0.0273
relaxed P/P_r at 0.99 E_c = -0.6239, at 1.01 E_c = 1.1560
barrier at 0.999 E_c over three-halves law = 1.00003
rough film breakdown = 4.0 MV/cm, E_c over it = 0.543
thermal: attempt rate = 1e+12 1/s, wait = 1 s, barrier needed = 0.714 eV
zero-field barrier of 10 nm cube = 176.2 eV
thermally lowered field of that cube = 2.1171 MV/cm (2.60 % below E_c)
rough measured coercive field = 1.0 MV/cm
cube edge that would switch there = 2.18 nm
rough Curie temperature = 700 K, hot use = 358 K
coercive field when hot = 1.7184 MV/cm (ratio 0.7906)
sixth-order strength gamma P_r^4 eps0 chi = 0.10
coercive field with sixth-order term = 1.8914 MV/cm (ratio 0.8702)
interlayer: thickness = 1.0 nm, permittivity = 3.9
effective length L = 12.564 nm
alpha_eff = -5.1861e+08 m/F, ratio to alpha = 0.1837
switching voltage of stack = 0.2150 V
stack polarization at zero voltage = 8.571 uC/cm2
interlayer field at zero voltage = 19.76 MV/cm
rough SiO2 breakdown field = 10 MV/cm
interlayer thickness ending hysteresis = 1.300 nm
gradient model at 0.70 E_c: weak region has half |alpha|, width 10 sqrt(k/|alpha|)
mean final P/P_r: uniform = -0.8192, with weak region = 1.0765
no test failed
```
